# Leading Makov–Payne correction for a charged defect in a cubic supercell: verification in Python

```python
"""
Result under test: a point charge q in a periodic cubic cell of side L, with a
uniform neutralising background and zero average potential, in a dielectric
eps, needs the leading energy correction
    dE = E_isolated - E_periodic = alpha * k_e * q^2 / (2 * eps * L),
alpha = 2.8373, k_e = e^2/(4 pi eps0); about 0.11 eV for L = 16 A, eps = 12.
Lengths are in angstrom and energies in eV; q is in units of e.
sigma: width per axis of a Gaussian charge; k_tf: Thomas-Fermi wavevector.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

k_e = const.e / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
bohr = const.physical_constants["Bohr radius"][0] * 1e10  # angstrom


def integer_vectors(nmax):
    """Squared lengths of all nonzero integer vectors in a cube."""
    n = np.arange(-nmax, nmax + 1)
    x, y, z = np.meshgrid(n, n, n, indexing="ij")
    n2 = (x**2 + y**2 + z**2).ravel()
    return n2[n2 > 0].astype(float)


def alpha_ewald(eta):
    """Lattice constant alpha for unit cell side, splitting parameter eta."""
    n2 = integer_vectors(8)
    real = np.sum(erfc(eta * np.sqrt(n2)) / np.sqrt(n2))
    g2 = 4 * np.pi**2 * n2
    recip = 4 * np.pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
    return 2 * eta / np.sqrt(np.pi) + np.pi / eta**2 - real - recip


# --- alpha from Ewald sums: must not depend on the splitting parameter
alpha = alpha_ewald(np.sqrt(np.pi))
for eta in (1.2, 2.5, 3.5):
    assert abs(alpha_ewald(eta) - alpha) < 1e-10

# --- shell contributions at eta = sqrt(pi), for evaluation by hand
shells = []
for n2, count in ((1, 6), (2, 12), (3, 8)):
    assert np.sum(integer_vectors(3) == n2) == count
    n = np.sqrt(n2)
    real_part = count * erfc(np.sqrt(np.pi) * n) / n
    recip_part = count * np.exp(-np.pi * n2) / (np.pi * n2)
    shells.append((n2, count, real_part, recip_part))
alpha_hand = 3 - sum(s[2] + s[3] for s in shells)
assert abs(alpha_hand - alpha) < 5e-5

# --- alpha from a direct sum over neutral cubes, without Ewald splitting
u, wu = np.polynomial.legendre.leggauss(40)
central = 0.75 * np.sum(wu[:, None] * wu[None, :]
                        / np.sqrt(1 + u[:, None]**2 + u[None, :]**2))
t, wt = np.polynomial.legendre.leggauss(8)
t, wt = t / 2, wt / 2
px, py, pz = [a.ravel() for a in np.meshgrid(t, t, t, indexing="ij")]
weights = np.einsum("i,j,k->ijk", wt, wt, wt).ravel()
n_small, n_large = 6, 12
idx = np.arange(-n_large, n_large + 1)
cy, cz = [a.ravel() for a in np.meshgrid(idx, idx, indexing="ij")]
sum_small = sum_large = 0.0
for cx in idx:
    dist = np.sqrt((cx + px)[None, :]**2 + (cy[:, None] + py)**2
                   + (cz[:, None] + pz)**2)
    background = (1 / dist) @ weights
    radius = np.sqrt(cx**2 + cy**2 + cz**2)
    outer = radius > 0
    cell_pot = np.zeros(len(cy))
    cell_pot[outer] = 1 / radius[outer] - background[outer]
    sum_large += cell_pot.sum()
    if abs(cx) <= n_small:
        inside = (abs(cy) <= n_small) & (abs(cz) <= n_small)
        sum_small += cell_pot[inside].sum()
# the remainder outside a cube of half-side M falls as 1/M^2: extrapolate
m_small, m_large = (n_small + 0.5)**2, (n_large + 0.5)**2
outer_sum = (m_large * sum_large - m_small * sum_small) / (m_large - m_small)
mean_pot = np.pi / 6
alpha_direct = central + mean_pot - outer_sum
assert abs(alpha_direct - alpha) < 1e-5

# --- a linear dielectric divides the interaction energy by eps once
rho, G, chi = sp.symbols("rho G chi", positive=True)
p = sp.symbols("p", real=True)
mode_energy = 2 * sp.pi * (rho - G * p)**2 / G**2 + p**2 / (2 * chi)
p_min = sp.solve(sp.diff(mode_energy, p), p)[0]
screened = 2 * sp.pi * rho**2 / (G**2 * (1 + 4 * sp.pi * chi))
assert sp.simplify(mode_energy.subs(p, p_min) - screened) == 0

# --- worked example
L, eps, q = 16.0, 12.0, 1
dE = alpha * k_e * q**2 / (2 * eps * L)
assert abs(dE - 0.11) < 0.005
atoms = 216
valence_density = 4 * atoms / L**3
k_f = (3 * np.pi**2 * valence_density)**(1 / 3)
k_tf = np.sqrt(4 * k_f / (np.pi * bohr))
sigma = 2.0


def eps_k(k2, ktf):
    """Model dielectric function; ktf = None means a constant eps."""
    if ktf is None:
        return eps + 0 * k2
    return 1 + 1 / (1 / (eps - 1) + k2 / ktf**2)


def correction_numeric(side, width, ktf):
    """Isolated minus periodic energy of a screened Gaussian charge."""
    g2 = (2 * np.pi / side)**2 * integer_vectors(20)
    periodic = 2 * np.pi / side**3 * np.sum(
        np.exp(-g2 * width**2) / (g2 * eps_k(g2, ktf)))
    isolated = quad(lambda k: np.exp(-(k * width)**2) / eps_k(k * k, ktf),
                    0, 8 / width, epsabs=1e-12, epsrel=1e-11,
                    limit=300)[0] / np.pi
    return k_e * (isolated - periodic)


def spread_term(side, width):
    return -2 * np.pi * k_e * width**2 / (eps * side**3)


def screening_term(side, ktf):
    return 2 * np.pi * k_e * (1 - 1 / eps)**2 / (ktf**2 * side**3)


# --- full energies against leading term plus the two L^-3 terms
for side in (16.0, 20.0, 32.0):
    for width in (1.5, 2.0):
        lead = alpha * k_e / (2 * eps * side)
        plain = correction_numeric(side, width, None)
        assert abs(plain - lead - spread_term(side, width)) < 1e-6
        full = correction_numeric(side, width, k_tf)
        predicted = (lead + spread_term(side, width)
                     + screening_term(side, k_tf))
        assert abs(full - predicted) < 1e-6
numeric_plain = correction_numeric(L, sigma, None)
numeric_full = correction_numeric(L, sigma, k_tf)

# --- size at which the uncorrected error falls to a target
target = 0.05
L_target = alpha * k_e / (2 * eps * target)
atoms_target = atoms * (L_target / L)**3

# --- larger eps, only for a supercell that itself models the hot crystal (a
# static-lattice supercell keeps its own eps at any growth temperature);
# then free carriers at growth temperature
eps_hot = 13.0
dE_hot = alpha * k_e / (2 * eps_hot * L)
T, carriers_cm3 = 1000.0, 1e18
total_carriers = 2 * carriers_cm3 * 1e6
debye = np.sqrt(eps * const.epsilon_0 * const.k * T
                / (const.e**2 * total_carriers)) * 1e10
spacing = total_carriers**(-1 / 3) * 1e10
carrier_shift = -k_e / (2 * eps * debye)
# same shift from the Fourier integral of the screened minus bare potential
fourier = quad(lambda x: x * x / (x * x + 1) - 1, 0, np.inf)[0] / debye
assert abs(k_e * fourier / (np.pi * eps) - carrier_shift) < 1e-8

print(f"k_e = e^2/(4 pi eps0): {k_e:.4f} eV angstrom")
print(f"cell side L: {L:.1f} angstrom = {L / 10:.2f} nm")
print(f"dielectric constant: {eps:.1f}")
print("Ewald evaluation with eta = sqrt(pi)/L, starting from 3:")
for n2, count, a, b in shells:
    print(f"  shell n^2={n2}, {count} vectors: real {a:.6f}, recip {b:.6f}")
print(f"alpha from three shells: {alpha_hand:.6f}")
print(f"alpha from converged Ewald sums: {alpha:.6f}")
print("Direct sum over neutral cubes (units of q/L):")
print(f"  central cube background: {central:.6f}")
print(f"  mean potential pi/6: {mean_pot:.6f}")
print(f"  outer cells, extrapolated: {outer_sum:.6f}")
print(f"alpha from direct sum: {alpha_direct:.6f}")
print(f"leading correction, q=1: {dE:.4f} eV = {dE * 1000:.1f} meV")
print(f"same without dielectric (eps=1): {dE * eps:.4f} eV")
print(f"leading correction, q=2: {4 * dE:.4f} eV")
print(f"target for uncorrected error: {target:.2f} eV")
print(f"cell side for that target: {L_target:.1f} angstrom")
print(f"atoms in 16 angstrom cell: {atoms}")
print(f"atoms for that target: {atoms_target:.0f}")
print(f"assumed charge width sigma: {sigma:.1f} angstrom")
print(f"charge-spread term: {spread_term(L, sigma):.4f} eV")
print(f"full correction, Gaussian, constant eps: {numeric_plain:.4f} eV")
print(f"valence density: {valence_density:.4f} per cubic angstrom")
print(f"Fermi wavevector: {k_f:.3f} per angstrom")
print(f"Thomas-Fermi length 1/k_tf: {1 / k_tf:.3f} angstrom")
print(f"short-range screening term: {screening_term(L, k_tf):.4f} eV")
print(f"full correction, Gaussian, eps(k): {numeric_full:.4f} eV")
print(f"rough dielectric constant if the supercell itself is hot: {eps_hot:.1f}")
print(f"leading correction with it: {dE_hot:.4f} eV")
print(f"change from hot dielectric constant: {dE_hot - dE:.4f} eV")
print(f"growth temperature: {T:.0f} K")
print(f"electrons, and equally holes: {carriers_cm3:.1e} per cm3")
print(f"Debye length: {debye / 10:.2f} nm")
print(f"mean carrier spacing: {spacing / 10:.2f} nm")
print(f"free-carrier shift of isolated charge: {carrier_shift:.4f} eV")
print("every check passed")
```

Running it gives:

```
k_e = e^2/(4 pi eps0): 14.3996 eV angstrom
cell side L: 16.0 angstrom = 1.60 nm
dielectric constant: 12.0
Ewald evaluation with eta = sqrt(pi)/L, starting from 3:
  shell n^2=1, 6 vectors: real 0.073133, recip 0.082533
  shell n^2=2, 12 vectors: real 0.003333, recip 0.003567
  shell n^2=3, 8 vectors: real 0.000065, recip 0.000068
alpha from three shells: 2.837301
alpha from converged Ewald sums: 2.837297
Direct sum over neutral cubes (units of q/L):
  central cube background: 2.380077
  mean potential pi/6: 0.523599
  outer cells, extrapolated: 0.066379
alpha from direct sum: 2.837297
leading correction, q=1: 0.1064 eV = 106.4 meV
same without dielectric (eps=1): 1.2768 eV
leading correction, q=2: 0.4256 eV
target for uncorrected error: 0.05 eV
cell side for that target: 34.0 angstrom
atoms in 16 angstrom cell: 216
atoms for that target: 2081
assumed charge width sigma: 2.0 angstrom
charge-spread term: -0.0074 eV
full correction, Gaussian, constant eps: 0.0990 eV
valence density: 0.2109 per cubic angstrom
Fermi wavevector: 1.842 per angstrom
Thomas-Fermi length 1/k_tf: 0.475 angstrom
short-range screening term: 0.0042 eV
full correction, Gaussian, eps(k): 0.1032 eV
rough dielectric constant if the supercell itself is hot: 13.0
leading correction with it: 0.0982 eV
change from hot dielectric constant: -0.0082 eV
growth temperature: 1000 K
electrons, and equally holes: 1.0e+18 per cm3
Debye length: 5.35 nm
mean carrier spacing: 7.94 nm
free-carrier shift of isolated charge: -0.0112 eV
every check passed
```
